**Carriers and energy of a head-to-head ferroelectric wall**

For thick domains of polarization $P_0$ in a clean insulator with gap $E_g$, the wall needs $2P_0/e$ electrons per area, at a leading cost of $E_g\,2P_0/e$ for the wall together with its holes. The program asserts the electron count against the electrostatics of explicit charged sheets. It compares the thick-domain laws for charge and energy, the gap voltage across a domain of thickness $L$, and the threshold thickness with nested numerical minimization. It also checks the Thomas–Fermi kinetic coefficient against a sum over plane waves. The energy $\gamma$ and peak density of the finite-width electron layer are compared with direct minimization of a discretized polarization profile. For $P_0=26\ \mu\mathrm{C/cm^2}$, a cell edge of 0.4 nm and a 3 eV gap, the output shows 0.52 electron per cell and a leading cost of 1.56 J/m². With the carriers treated as thin sheets, the threshold thickness is about 75 nm for a lattice susceptibility of 100. The energy of finite-width carrier layers moves it to about 84 nm. For thick domains, the Thomas–Fermi energy of equal electron and hole layers, with exchange left out, adds 12 percent to the leading cost. Depending on how it is screened, exchange could offset much of this addition.

## Check in Python

```python
"""
Head-to-head ferroelectric wall screened by electrons from the valence band.
Result under test: carriers per area = 2*P0/e, leading cost = Eg*2*P0/e for
the wall together with its compensating holes, valid for thick domains.
P0: polarization; a: cell edge; Eg: gap; V = Eg/e; L: domain thickness;
f(P) = f0*(1-(P/P0)**2)**2: local energy density, zero in the polar state;
sigma: transferred charge per area; D = sigma/2: displacement in a domain;
gamma: energy of the finite-width electron layer, Thomas-Fermi kinetic energy
plus the local cost of changing P, with bound charge neutralized locally.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import beta

e, eps0, hbar, mass = const.e, const.epsilon_0, const.hbar, const.m_e
nm = 1e-9
P0 = 0.26
a = 0.4 * nm
Eg = 3.0 * e
V = Eg / e
chi = 100.0
f0 = P0**2 / (8 * eps0 * chi)
eps = eps0 * (1 + chi)

# Carrier count and leading cost
carriers = 2 * P0 / e
per_cell = carriers * a**2
cost = Eg * carriers

# Explicit charged sheets: each cell has a fixed negative sheet and a
# displaced positive sheet; displacements point towards the central wall.
cells_per_side = 20
centres = (np.arange(-cells_per_side, cells_per_side) + 0.5) * a
sheet_charge = 4 * e / a**2
shift = P0 * a / sheet_charge
positive = centres - np.sign(centres) * shift


def mean_field(sigma):
    """Cell-averaged field in the left domain, summed over all sheets."""
    edge = cells_per_side * a
    z = np.concatenate([centres, positive, [0.0, -edge, edge]])
    q = np.concatenate([np.full(centres.size, -sheet_charge),
                        np.full(centres.size, sheet_charge),
                        [-sigma, sigma / 2, sigma / 2]])
    left, right = -10 * a, -9 * a
    return np.sum(q * (abs(right - z) - abs(left - z))) / (2 * eps0 * a)


bare_field = mean_field(0.0)
trial = e / a**2
sigma_zero = trial * bare_field / (bare_field - mean_field(trial))
assert abs(bare_field / (-P0 / eps0) - 1) < 1e-8
assert abs(sigma_zero * a**2 / e / per_cell - 1) < 1e-8


# Domain energy from nested minimization; d and u are D/P0 and P/P0
def domain_density(d):
    def energy(u):
        return f0 * (1 - u*u)**2 + P0**2 * (d - u)**2 / (2 * eps0)
    return minimize_scalar(energy, bounds=(-0.2, 1.2), method="bounded",
                           options={"xatol": 1e-10}).fun


def stack_energy(d, L):
    return 2 * L * domain_density(d) + 2 * P0 * d * V


def polar_state(L):
    best = minimize_scalar(lambda d: stack_energy(d, L), bounds=(0.6, 1.05),
                           method="bounded", options={"xatol": 1e-9})
    return 2 * P0 * best.x, best.fun


L_test = 1000 * nm
sigma_num, W_num = polar_state(L_test)
# The neglected next order is about one percent of each small deviation.
assert abs((2*P0 - sigma_num) / (2*eps*V/L_test) - 1) < 0.03
assert abs((cost - W_num) / (eps*V**2/L_test) - 1) < 0.03
# Field from the slope of the minimized domain energy: voltage equals gap/e
d_num, step = sigma_num / (2 * P0), 1e-4
slope = (domain_density(d_num + step) - domain_density(d_num - step))
domain_voltage = -slope / (2 * step * P0) * L_test
assert abs(domain_voltage / V - 1) < 0.01

# Threshold for sheet carriers, against the unpolarized carrier-free state
L_star = 0.75 * np.sqrt(1.5) * P0 * V / f0
L_num = brentq(lambda L: polar_state(L)[1] - 2*L*f0, 60*nm, 120*nm,
               xtol=1e-13)
assert abs(L_num / L_star - 1) < 0.003   # vacuum-field term neglected
d_grid = np.linspace(0, 1.05, 64)
thin = [stack_energy(d, 0.97 * L_num) for d in d_grid]
thick = [stack_energy(d, 1.03 * L_num) for d in d_grid]
assert np.argmin(thin) == 0
assert d_grid[np.argmin(thick)] > 0.7

# Kinetic coefficient checked by filling plane waves in a periodic unit box
kin_number = 0.3 * (3 * np.pi**2)**(2 / 3)
C = kin_number * hbar**2 / mass
axis = np.arange(-30, 31)
n2 = (axis[:, None, None]**2 + axis[None, :, None]**2
      + axis[None, None, :]**2)
filled = n2[n2 <= 30**2]
number = 2 * filled.size
kinetic_sum = 2 * np.sum((2 * np.pi)**2 * filled / 2)
assert abs(kinetic_sum / (kin_number * number**(5/3)) - 1) < 0.005

# Finite-width electron layer: derived energy and peak density
gamma = (2.5 * (2*C/3)**0.6 * f0**0.4 * P0 / e * beta(0.5, 1.8))
n_peak = (3 * f0 / (2 * C))**0.6
width = carriers / n_peak

# Direct minimization of half the odd polarization profile on a grid
length = P0 / e * (C / f0)**0.6
points, extent = 160, 8.0
h = extent / points
x = np.linspace(0, extent, points + 1)


def profile_energy(inner):
    u = np.concatenate([[0.0], inner, [1.0]])
    du = np.diff(u) / h
    value = h * (0.5 + np.sum((1 - inner**2)**2)
                 + np.sum(abs(du)**(5/3)))
    force = (5/3) * np.sign(du) * abs(du)**(2/3)
    grad = -4 * h * inner * (1 - inner**2) + force[:-1] - force[1:]
    return value, grad


fit = minimize(profile_energy, np.tanh(x[1:-1]), jac=True,
               method="L-BFGS-B",
               options={"maxiter": 20000, "maxfun": 40000,
                        "ftol": 1e-15, "gtol": 1e-9, "maxcor": 30})
gamma_num = 2 * fit.fun * f0 * length
n_peak_num = fit.x[0] / h * P0 / (e * length)
assert abs(gamma_num / gamma - 1) < 0.005   # finite grid and extent
assert abs(n_peak_num / n_peak - 1) < 0.02  # slope over one grid interval

# Size of the field left inside the locally neutral layer
u_grid = np.linspace(0, 1, 20001)
max_field = np.max(4 * f0 * u_grid * (1 - u_grid**2) / P0)
neutrality_error = eps0 * max_field / P0
assert neutrality_error < 0.01
k_fermi = (3 * np.pi**2 * n_peak)**(1 / 3)
fermi = hbar**2 * k_fermi**2 / (2 * mass)
total = cost + 2 * gamma


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("polarization P0", P0 * 100, "microC/cm^2")
show("cell edge a", a / nm, "nm")
show("gap Eg", Eg / e, "eV")
show("lattice susceptibility", chi, "")
show("carrier mass / electron mass", 1.0, "")
show("local energy barrier f0", f0, "J/m^3")
show("bound wall charge 2*P0", 200 * P0, "microC/cm^2")
show("electrons per area", carriers * nm**2, "nm^-2")
show("electrons per cell, formula", per_cell, "")
show("electrons per cell, sheet sum", sigma_zero * a**2 / e, "")
show("leading cost per area", cost, "J/m^2")
show("leading cost per cell", cost * a**2 / e, "eV")
show("unscreened field magnitude", abs(bare_field) * nm, "V/nm")
show("unscreened drop over one cell", abs(bare_field) * a, "V")
show("threshold thickness, formula", L_star / nm, "nm")
show("threshold thickness, minimization", L_num / nm, "nm")
for L in (100 * nm, 300 * nm, 1000 * nm):
    charge, energy = polar_state(L)
    tag = f"L = {L/nm:.0f} nm"
    show(tag + ", electrons per cell", charge * a**2 / e, "")
    show(tag + ", energy, minimization", energy, "J/m^2")
    show(tag + ", energy, thick formula", cost - eps*V**2/L, "J/m^2")
show("domain voltage at L = 1000 nm", domain_voltage, "V")
show("peak electron density", n_peak * nm**3, "nm^-3")
show("effective layer width", width / nm, "nm")
show("peak Fermi energy", fermi / e, "eV")
show("rough count of levels in a box of the effective width", k_fermi*width/np.pi, "", 2)
show("layer energy gamma, formula", gamma, "J/m^2")
show("layer energy gamma, minimization", gamma_num, "J/m^2")
show("layer energy per electron", gamma / carriers / e, "eV")
show("largest displacement error in layer", 100 * neutrality_error, "percent", 2)
show("cost with both carrier layers", total, "J/m^2")
show("ratio to leading cost", total / cost, "")
print("all good")
```

Printed output:

```
polarization P0: 26 microC/cm^2
cell edge a: 0.4 nm
gap Eg: 3 eV
lattice susceptibility: 100
carrier mass / electron mass: 1
local energy barrier f0: 9.544e+06 J/m^3
bound wall charge 2*P0: 52 microC/cm^2
electrons per area: 3.246 nm^-2
electrons per cell, formula: 0.5193
electrons per cell, sheet sum: 0.5193
leading cost per area: 1.56 J/m^2
leading cost per cell: 1.558 eV
unscreened field magnitude: 29.36 V/nm
unscreened drop over one cell: 11.75 V
threshold thickness, formula: 75.07 nm
threshold thickness, minimization: 75.01 nm
L = 100 nm, electrons per cell: 0.4542
L = 100 nm, energy, minimization: 1.469 J/m^2
L = 100 nm, energy, thick formula: 1.48 J/m^2
L = 300 nm, electrons per cell: 0.5004
L = 300 nm, energy, minimization: 1.532 J/m^2
L = 300 nm, energy, thick formula: 1.533 J/m^2
L = 1000 nm, electrons per cell: 0.5139
L = 1000 nm, energy, minimization: 1.552 J/m^2
L = 1000 nm, energy, thick formula: 1.552 J/m^2
domain voltage at L = 1000 nm: 3 V
peak electron density: 0.5843 nm^-3
effective layer width: 5.555 nm
peak Fermi energy: 0.2549 eV
rough count of levels in a box of the effective width: 4.6
layer energy gamma, formula: 0.09376 J/m^2
layer energy gamma, minimization: 0.09375 J/m^2
layer energy per electron: 0.1803 eV
largest displacement error in layer: 0.19 percent
cost with both carrier layers: 1.748 J/m^2
ratio to leading cost: 1.12
all good
```
